# Why second-order perturbation theory captures a half-filled Mott insulator: a program that tests the result

```python
"""
Result under test: for one half-filled orbital the second-order self-energy
built from the Hartree Green function, U^2/(4 i w), is the exact atomic one.
Iterated perturbation theory (IPT) uses the same diagram with a bath.

U: on-site repulsion; t: Bethe-lattice hopping scale, half-width D = 2t;
w: fermionic Matsubara frequency; beta: inverse temperature;
G0: Green function without U beyond Hartree; Sigma: self-energy beyond Hartree;
rho: weight of the zero-frequency pole, Sigma -> rho/(i w).
At half filling G and Sigma are imaginary; arrays g, sigma hold Im parts.
Energies are in eV in the example and in units of t in the boundary tests.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import expit

N_TAU, N_FREQ = 8192, 2048
PHASE = np.exp(1j * np.pi * np.arange(N_TAU) / N_TAU)


def matsubara(beta):
    return (2 * np.arange(N_FREQ) + 1) * np.pi / beta


def second_order(g, beta, U):
    """Im Sigma(i w) from Sigma(tau) = U^2 G(tau)^3, analytic 1/w tails."""
    w = matsubara(beta)
    padded = np.zeros(N_TAU, complex)
    padded[:N_FREQ] = g + 1 / w
    g_tau = -0.5 + 2 / beta * np.imag(PHASE * N_TAU * np.fft.ifft(padded))
    rest = U**2 * (g_tau**3 + 0.125)
    return -U**2 / (4 * w) + beta * np.imag(np.fft.ifft(rest * PHASE))[:N_FREQ]


def annihilators(n_modes):
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for k in range(n_modes):
        op = np.eye(1)
        for j in range(n_modes):
            op = np.kron(op, sign if j < k else lower if j == k else one)
        ops.append(op)
    return ops


def impurity_poles(U, beta, levels=(), V=0.0, shift=0.0):
    """Poles and weights of the exact impurity Green function."""
    c = annihilators(2 + 2 * len(levels))
    num = [a.T @ a for a in c]
    half = 0.5 * np.eye(len(c[0]))
    H = U * (num[0] - half) @ (num[1] - half) - shift * (num[0] + num[1])
    for k, level in enumerate(levels):
        for spin in (0, 1):
            b = 2 + 2 * k + spin
            H = H + level * num[b] + V * (c[spin].T @ c[b] + c[b].T @ c[spin])
    E, X = np.linalg.eigh(H)
    boltz = np.exp(-beta * (E - E[0]))
    weight = (X.T @ c[0] @ X)**2 * (boltz[:, None] + boltz) / boltz.sum()
    pole = E[None, :] - E[:, None]
    keep = weight > 1e-14
    return pole[keep], weight[keep]


def green(z, poles, weights):
    return (weights / (np.atleast_1d(z)[:, None] - poles)).sum(axis=1)


def bath_g0(w, e, V):
    """Im G0 with two bath levels at +e and -e, each coupled by V."""
    return -1 / (w + 2 * V**2 * w / (w**2 + e**2))


def ipt_bethe(U, t, beta, steps):
    w = matsubara(beta)
    g = -w / (w**2 + U**2 / 4)
    for _ in range(steps):
        g0 = -1 / (w - t**2 * g)
        sigma = second_order(g0, beta, U)
        new = -1 / (w - t**2 * g - sigma)
        change = np.max(np.abs(new - g))
        g = 0.5 * (g + new)
    return g, sigma, change


def pole_weight(sigma, beta):
    y = -matsubara(beta)[:2] * sigma[:2]
    return (9 * y[0] - y[1]) / 8


def cubic_weight(U, t):
    roots = np.roots([1, 3 * t**2 - U**2 / 4, 3 * t**4, t**6])
    return max(r.real for r in roots if abs(r.imag) < 1e-9)


# Example inputs: rough typical values on the scale of MnO
U, D, T = 7.0, 0.6, 300.0
J_HUND, CT_ENERGY, O2P_HALF_WIDTH = 0.9, 7.0, 2.5
t = D / 2
kT = constants.k * T / constants.e
beta = 1 / kT
w = matsubara(beta)

# Exact atom against the second-order diagram, weak to strong coupling
atom_error = 0.0
for u_test, b_test in ((0.5, 2.0), (3.0, 10.0), (U, beta)):
    wt = matsubara(b_test)[:200]
    G = green(1j * wt, *impurity_poles(u_test, b_test))
    exact = 1j * wt - 1 / G
    diagram = 1j * second_order(-1 / matsubara(b_test), b_test, u_test)[:200]
    atom_error = max(atom_error, np.max(np.abs(exact / diagram - 1)))
assert atom_error < 1e-8
atom_poles, atom_weights = impurity_poles(U, beta)
G_atom = green(1j * w[:1], atom_poles, atom_weights)[0]
S_atom = 1j * w[0] - 1 / G_atom
S_second = second_order(-1 / w, beta, U)[0]

# The diagram itself, with a nontrivial bath and weak interaction
b_test, u_test, e_test, v_test = 5.0, 0.01, 1.0, 0.6
wt = matsubara(b_test)
g0 = bath_g0(wt, e_test, v_test)
G = green(1j * wt[:10], *impurity_poles(u_test, b_test, (-e_test, e_test), v_test))
exact = (1 / (1j * g0[:10]) - 1 / G).imag
diagram_error = np.max(np.abs(exact / second_order(g0, b_test, u_test)[:10] - 1))
assert diagram_error < 1e-3

# Strong coupling with a gapped bath: full self-energy, tail and pole weight
V = t / np.sqrt(2)
g0 = bath_g0(w, U / 2, V)
p, a = impurity_poles(U, beta, (-U / 2, U / 2), V)
exact = (1 / (1j * g0[:200]) - 1 / green(1j * w[:200], p, a)).imag
bath_error = np.max(np.abs(second_order(g0, beta, U)[:200] / exact - 1))
assert bath_error < 0.05
w_high = 300.0
tail = -w_high * (1 / (1j * bath_g0(w_high, U / 2, V))
                  - 1 / green(1j * w_high, p, a)[0]).imag
assert abs(tail / (U**2 / 4) - 1) < 2e-3


def weights_exact_and_second(e, V):
    poles, weights = impurity_poles(U, beta, (-e, e), V)
    return 1 / np.sum(weights / poles**2), U**2 / 4 / (1 + 2 * V**2 / e**2)**3


orders = []
for e in (U / 2, 2.0):
    errors = []
    for v in (V, 2 * V):
        rho_ed, rho_2 = weights_exact_and_second(e, v)
        errors.append(abs(rho_2 / rho_ed - 1))
    orders.append(np.log2(errors[1] / errors[0]))
assert min(orders) > 3.3          # an error at order V^2 would give 2
rho_ed, rho_2 = weights_exact_and_second(U / 2, V)

# Lattice IPT: pole weight and the lower boundary of the insulator
g_lat, s_lat, change = ipt_bethe(U, t, beta, 200)
rho_lat, rho_cubic = pole_weight(s_lat, beta), cubic_weight(U, t)
assert change < 1e-8 and abs(rho_lat / rho_cubic - 1) < 1e-4
rho_scan = {}
for ratio, tolerance in ((6.0, 2e-3), (5.4, 2e-2)):
    _, s, change = ipt_bethe(ratio, 1.0, 200.0, 600)
    rho_scan[ratio] = pole_weight(s, 200.0)
    assert change < 1e-6
    assert abs(rho_scan[ratio] / cubic_weight(ratio, 1.0) - 1) < tolerance
_, s, _ = ipt_bethe(4.8, 1.0, 200.0, 1500)
rho_scan[4.8] = pole_weight(s, 200.0)
assert rho_scan[4.8] < 0.2        # the insulating start has been lost
U_min = np.sqrt(27) * t

# Same diagram with the full G in place of G0, for the isolated atom
g_full = -w / (w**2 + U**2 / 4)
for _ in range(1000):
    new = -1 / (w - second_order(g_full, beta, U))
    change = np.max(np.abs(new - g_full))
    g_full = 0.8 * g_full + 0.2 * new
assert change < 1e-6
assert abs(g_full[0]) > 50 * abs(G_atom)


# Shifted chemical potential: self-consistent Hartree plus second order
def hartree(U, beta, shift):
    n = brentq(lambda x: x - expit(-beta * (U * (x - 0.5) - shift)), 0, 1)
    return n, U * (n - 0.5) - shift


n_h, level = hartree(0.01, 1.0, 1.0)
z = 1j * np.pi
G = green(z, *impurity_poles(0.01, 1.0, shift=1.0))[0]
expected = 0.01**2 * n_h * (1 - n_h) / (z - level)
assert abs((z - level - 1 / G) / expected - 1) < 0.02
shift = 1.0
n_h, level = hartree(U, beta, shift)
split = U * np.sqrt(n_h * (1 - n_h))
shift_second = np.array([level - split, level + split])
p, a = impurity_poles(U, beta, shift=shift)
shift_exact = np.array([p.min(), p.max()])
n_exact = np.sum(a * expit(-beta * p))
assert np.min(np.abs(shift_second - shift_exact)) > 0.5

# Five-orbital half-filled shell with density-density interactions
bits = (np.arange(1024)[:, None] >> np.arange(10)) & 1


def shell_matrix(U, J):
    M = np.zeros((10, 10))
    for i in range(10):
        for j in range(10):
            if i != j:
                same_spin = i // 5 == j // 5
                M[i, j] = U if i % 5 == j % 5 else U - (3 if same_spin else 2) * J
    return M


def shell_energy(M):
    q = bits - 0.5
    return 0.5 * np.sum((q @ M) * q, axis=1)


def shell_gaps(J):
    M = shell_matrix(U, J)
    E, count = shell_energy(M), bits.sum(axis=1)
    low = [E[count == n].min() for n in (4, 5, 6)]
    return low[0] + low[2] - 2 * low[1], np.sqrt(np.sum(M[0]**2))


M = 1e-4 * shell_matrix(U, J_HUND)
E = shell_energy(M)
b = np.exp(-E)
G = np.sum((b[::2] + b[1::2]) / (z - (E[1::2] - E[::2]))) / b.sum()
assert abs((z - 1 / G) * 4 * z / np.sum(M[0]**2) - 1) < 5e-3
gap_hund, gap_hund_2 = shell_gaps(J_HUND)
gap_plain, gap_plain_2 = shell_gaps(0.0)
assert abs(gap_hund - (U + 4 * J_HUND)) < 1e-9
assert gap_hund_2 > 1.2 * gap_hund and gap_plain_2 > 2 * gap_plain

# Exchange from two-site diagonalization, then mean-field Neel temperature
Z_NEIGHBOURS = 6
hop = t / np.sqrt(Z_NEIGHBOURS)
c = annihilators(4)
num = [x.T @ x for x in c]
half = 0.5 * np.eye(16)
H = sum(U * (num[i] - half) @ (num[i + 1] - half) for i in (0, 2))
H = H - hop * sum(c[i].T @ c[i + 2] + c[i + 2].T @ c[i] for i in (0, 1))
E = np.linalg.eigvalsh(H)
exchange = E[1] - E[0]
assert abs(exchange / (4 * hop**2 / U) - 1) < 0.01
T_neel = Z_NEIGHBOURS * exchange / 4 * constants.e / constants.k
assert T_neel < T

print(f"Input U, rough: {U:.1f} eV")
print(f"Input half-width D, rough: {D:.2f} eV; t = D/2: {t:.2f} eV")
print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Lowest Matsubara energy: {w[0]:.5f} eV")
print(f"Atomic poles: {atom_poles.min():.3f}, {atom_poles.max():.3f} eV")
print(f"Exact atom Im G at lowest frequency: {G_atom.imag:.6f} 1/eV")
print(f"Exact atom Im Sigma there: {S_atom.imag:.4f} eV")
print(f"Second-order Im Sigma there: {S_second:.4f} eV")
print(f"Largest relative atom mismatch, all tests: {atom_error:.1e}")
print(f"Weak-U diagram test with bath, relative error: {diagram_error:.1e}")
print(f"Atomic pole weight U^2/4: {U**2 / 4:.4f} eV^2")
print(f"Tail weight with gapped bath at 300 eV: {tail:.4f} eV^2")
print(f"Gapped bath, exact rho: {rho_ed:.6f} eV^2")
print(f"Gapped bath, second-order rho: {rho_2:.6f} eV^2")
print(f"Relative error of that rho: {abs(rho_2 / rho_ed - 1):.2e}")
print(f"Power of V in rho error, e = U/2: {orders[0]:.2f}")
print(f"Power of V in rho error, e = 2 eV: {orders[1]:.2f}")
print(f"Largest relative Sigma error, gapped bath: {bath_error:.2e}")
print(f"Lattice IPT rho from loop: {rho_lat:.5f} eV^2")
print(f"Lattice IPT rho from cubic: {rho_cubic:.5f} eV^2")
print(f"Lattice Im G at lowest frequency: {g_lat[0]:.6f} 1/eV")
print(f"Smallest U for IPT insulator: {U_min:.4f} eV = {U_min / D:.4f} D")
print("Boundary tests: temperature 0.005 t, insulating start")
for ratio, value in rho_scan.items():
    print(f"  U/t = {ratio:.1f}: loop estimate of rho/t^2 = {value:.5f}")
for ratio in (6.0, 5.4):
    print(f"  U/t = {ratio:.1f}: cubic rho/t^2 = {cubic_weight(ratio, 1.0):.5f}")
print(f"Atom with full G in diagram, Im G: {g_full[0]:.4f} 1/eV")
print(f"Chemical potential shift: {shift:.1f} eV")
print(f"Occupation per spin, exact: {n_exact:.4f}; Hartree: {n_h:.4f}")
print(f"Shifted exact poles: {shift_exact[0]:.3f}, {shift_exact[1]:.3f} eV")
print(f"Shifted second-order poles: {shift_second[0]:.3f}, {shift_second[1]:.3f} eV")
print(f"Input Hund J, rough: {J_HUND:.1f} eV")
print(f"Five-orbital gap, J = 0, exact: {gap_plain:.3f} eV")
print(f"Five-orbital gap, J = 0, second order: {gap_plain_2:.3f} eV")
print(f"Five-orbital gap with J, exact: {gap_hund:.3f} eV")
print(f"Five-orbital gap with J, second order: {gap_hund_2:.3f} eV")
print(f"Input charge-transfer energy, rough: {CT_ENERGY:.1f} eV")
print(f"Input oxygen 2p half-width, rough: {O2P_HALF_WIDTH:.1f} eV")
print(f"Charge-transfer gap estimate: {CT_ENERGY - O2P_HALF_WIDTH - D:.1f} eV")
print(f"Exchange per bond, {Z_NEIGHBOURS} neighbours: {1000 * exchange:.3f} meV")
print(f"Mean-field Neel temperature of model: {T_neel:.0f} K")
print(f"log10 of thermal factor exp(-U/2kT): {-U / (2 * kT * np.log(10)):.1f}")
print("every check passed")
```

It prints:

```
Input U, rough: 7.0 eV
Input half-width D, rough: 0.60 eV; t = D/2: 0.30 eV
Temperature: 300 K; kT: 0.02585 eV
Lowest Matsubara energy: 0.08122 eV
Atomic poles: -3.500, 3.500 eV
Exact atom Im G at lowest frequency: -0.006626 1/eV
Exact atom Im Sigma there: -150.8315 eV
Second-order Im Sigma there: -150.8315 eV
Largest relative atom mismatch, all tests: 2.6e-09
Weak-U diagram test with bath, relative error: 8.5e-07
Atomic pole weight U^2/4: 12.2500 eV^2
Tail weight with gapped bath at 300 eV: 12.2500 eV^2
Gapped bath, exact rho: 11.984183 eV^2
Gapped bath, second-order rho: 11.983919 eV^2
Relative error of that rho: 2.20e-05
Power of V in rho error, e = U/2: 3.90
Power of V in rho error, e = 2 eV: 3.74
Largest relative Sigma error, gapped bath: 2.19e-05
Lattice IPT rho from loop: 11.97797 eV^2
Lattice IPT rho from cubic: 11.97797 eV^2
Lattice Im G at lowest frequency: -0.006777 1/eV
Smallest U for IPT insulator: 1.5588 eV = 2.5981 D
Boundary tests: temperature 0.005 t, insulating start
  U/t = 6.0: loop estimate of rho/t^2 = 5.41147
  U/t = 5.4: loop estimate of rho/t^2 = 3.28364
  U/t = 4.8: loop estimate of rho/t^2 = 0.00001
  U/t = 6.0: cubic rho/t^2 = 5.41147
  U/t = 5.4: cubic rho/t^2 = 3.28363
Atom with full G in diagram, Im G: -1.6781 1/eV
Chemical potential shift: 1.0 eV
Occupation per spin, exact: 0.5000; Hartree: 0.6407
Shifted exact poles: -4.500, 2.500 eV
Shifted second-order poles: -3.373, 3.344 eV
Input Hund J, rough: 0.9 eV
Five-orbital gap, J = 0, exact: 7.000 eV
Five-orbital gap, J = 0, second order: 21.000 eV
Five-orbital gap with J, exact: 10.600 eV
Five-orbital gap with J, second order: 15.203 eV
Input charge-transfer energy, rough: 7.0 eV
Input oxygen 2p half-width, rough: 2.5 eV
Charge-transfer gap estimate: 3.9 eV
Exchange per bond, 6 neighbours: 8.561 meV
Mean-field Neel temperature of model: 149 K
log10 of thermal factor exp(-U/2kT): -58.8
every check passed
```
